# How interface disorder helps off-centre silicon valleys tunnel through gate oxides

## 1. What symmetry fixes

An ordered interface is periodic along its plane. It therefore conserves an electron's transverse momentum, up to a reciprocal vector of the surface. A disordered interface potential with zero mean has no average first-order amplitude for changing that momentum, so its leading effect on the current is quadratic.

Let $C(\mathbf Q)$ be the disorder power at momentum transfer $\mathbf Q$. If an electron arrives with momentum $\mathbf K$ and enters the barrier near zero momentum, the scattered current divided by the clean current takes, for a thick barrier, the form

$$R\sim \frac{C(\mathbf K)}{(\hbar v)^2}\,\frac1s\times(\text{gain in barrier penetration}).$$

Here $v$ is an interface velocity and $1/s$ an area in momentum space. The units agree: $C$ is energy squared times length to the fourth, $(\hbar v)^2$ is energy squared times length squared, and $s$ is an area. The sections below derive each factor and then weigh it.

Scattering here is elastic. It relaxes the conservation rule at the interface; no gradual loss of momentum in time is needed. Atomic units are used in the algebra, and energies start at the common valley edge.

## 2. The clean penalty

On silicon (100), two valleys project onto transverse momentum $q=0$. The other four project onto length $K=0.85g$, with $g=2\pi/a$. For $a=0.543$ nm, $K=9.84$ nm$^{-1}$.

In an oxide layer with barrier height $U$, normal mass $m_b$ and in-plane mass $m_p$, the energy is

$$E=U+\frac{q^2}{2m_p}-\frac{\kappa_q^2}{2m_b}.$$

Solving for the decay constant gives

$$\kappa_q^2=2m_b(U-E)+\frac{m_b}{m_p}q^2 .$$

The decay is slowest at $q=0$. This is an assumption about the oxide band: if its slowest decay lay near $\mathbf K$, the argument would reverse.

The periodicity of the unreconstructed surface cannot remove the penalty by folding. Its reciprocal vectors are $g(i,j)$ with $i,j$ both even or both odd. The shortest vector obtained by adding a nonzero one to $(0.85g,0)$ uses $(-1,\pm1)$ and has length $g\sqrt{0.15^2+1}=11.7$ nm$^{-1}$, longer than $K$. A reconstruction with a larger period has shorter reciprocal vectors and could fold $\mathbf K$ closer to zero; that case is not treated here.

## 3. Scattering at the entrance

Put the interface at $z=0$ and its random potential in a sheet $W(\boldsymbol\rho)\delta(z)$. The strength of $W$ includes the overlap of the silicon and oxide Bloch functions. In transverse channel $q$, the value of the wave at the sheet is $\phi_q$. Integrating the Schrödinger equation across the sheet gives

$$-\frac12\left[\frac{\psi_q'}{m}\right]_{0^-}^{0^+}+\sum_{q'}W_{qq'}\phi_{q'}=0 .$$

On the barrier side define $Y_q$ by $\psi_q'/m_b=-Y_q\phi_q$. For a thick first layer, $Y_q\simeq\kappa_q/m_b$.

On the silicon side a wave leaving the interface obeys $\psi_q'/m=y_q\phi_q$. If silicon has a propagating state, $y_q=-iv_q$. If not, the wave dies away into silicon and $y_q=\eta_q>0$. With $\varepsilon_q$ the lowest valley energy at that $q$ and $m$ the normal mass of that valley,

$$v_q=\sqrt{2(E-\varepsilon_q)/m},\qquad \eta_q=\sqrt{2(\varepsilon_q-E)/m}.$$

The incoming channel has $\psi=e^{ikz}+re^{-ikz}$, hence $\phi_K=1+r$ and

$$\frac{\psi'}m=iv_K(1-r)=iv_K(2-\phi_K)=-2y_K+y_K\phi_K .$$

Inserting both sides into the jump condition yields

$$\tfrac12(Y_q+y_q)\phi_q+\sum_{q'}W_{qq'}\phi_{q'}=y_K\delta_{qK}.\tag{1}$$

Without disorder, $\phi_K=2y_K/(Y_K+y_K)$. Let $\theta_q$ be the current reaching the gate per unit $|\phi_q|^2$. The incoming wave has unit amplitude and flux $v_K$, so

$$T_K=\theta_K|\phi_K|^2/v_K .$$

To first order in $W$, equation (1) for $q\ne K$ gives

$$\phi_q=-\frac{2W_{qK}}{Y_q+y_q}\phi_K .$$

Nothing here requires $q$ to be a propagating silicon state. A closed channel carries no current back into silicon, but its amplitude at the interface can still feed the barrier.

For interface area $A$, $\langle|W_{qK}|^2\rangle=C(\mathbf q-\mathbf K)/A$, and the sum over channels becomes $A\int d^2q/(2\pi)^2$. Only electrons whose transverse momentum has changed are counted here. At the same order in $W$, disorder also alters the unscattered current; for the parameters used below that change is only a few percent of $T_K$, and it is left out. The area cancels, as does $|\phi_K|^2/v_K$ on dividing by $T_K$:

$$R=\frac{T_{\rm dis}}{T_K}=\int\frac{d^2q}{(2\pi)^2}\,C(\mathbf q-\mathbf K)\frac{4}{|Y_q+y_q|^2}\frac{\theta_q}{\theta_K}.\tag{2}$$

## 4. The disorder power

Take $N$ identical scattering sites on the surface lattice, with density $n=N/A$. Each has a sheet potential $w_0e^{-\rho^2/2b^2}$, whose Fourier transform is $Be^{-Q^2b^2/2}$ with $B=2\pi b^2w_0$. Displace each site from its lattice point $\mathbf R_j$ by an independent Gaussian vector with rms $\sigma$ per axis. The sites all have the same sign, so their summed potential has a uniform part, at $\mathbf Q=0$. It is subtracted here, leaving only the variation along the interface.

The mean phase from one displacement is $p=e^{-Q^2\sigma^2/2}$. Separating equal from unequal sites,

$$\Big\langle\Big|\sum_j e^{-i\mathbf Q\cdot(\mathbf R_j+\mathbf u_j)}\Big|^2\Big\rangle
=N(1-p^2)+p^2\Big|\sum_j e^{-i\mathbf Q\cdot\mathbf R_j}\Big|^2 .$$

The last term is confined to reciprocal vectors of the lattice. The rest gives

$$C(Q)=nB^2e^{-Q^2b^2}\left(1-e^{-Q^2\sigma^2}\right).$$

It vanishes when $\sigma=0$. Disorder must also have power near $Q=K$, meaning variation on the scale $2\pi/K=0.64$ nm. An interface whose potential varies smoothly over much longer distances has very little of the required transfer, even if it is random. A long correlation length alone does not ensure this: if the correlation decays exponentially with distance, the power falls only as $Q^{-3}$ at large $Q$, and some remains near $K$.

## 5. The thick-barrier gain

For small $q$, expanding the square root gives

$$\kappa_q\simeq\kappa_0+\frac{m_b}{m_p}\frac{q^2}{2\kappa_0}.$$

The current contains $e^{-2\kappa_qd}$ for each layer of thickness $d$, so

$$\theta_q\simeq\theta_0e^{-sq^2},\qquad s=\sum_{\rm layers}\frac{m_b}{m_p}\frac d{\kappa_0}.$$

If the other factors in (2) vary slowly over this Gaussian, they may be evaluated at $q=0$. The remaining integral is $(\pi/s)/(2\pi)^2=1/(4\pi s)$, hence

$$R\simeq\frac{4C(K)}{|Y_0+y_0|^2}\,\frac1{4\pi s}\,\frac{\theta_0}{\theta_K}.\tag{3}$$

The last factor grows essentially as $\exp[2\sum(\kappa_K-\kappa_0)d]$. A thicker barrier accepts a smaller range of $q$, but that loss is a power of thickness and the gain is exponential.

## 6. Weighing the factors in a high-k stack

Consider Si(100), 0.8 nm SiO$_2$, 2.0 nm HfO$_2$ and a metal gate. The rough barrier heights are 3.1 and 1.5 eV, and the normal masses are 0.5 and 0.2 electron masses. The in-plane mass is set to one electron mass in both oxides. The silicon masses are 0.92 and 0.19, the electron energy is 0.10 eV, and the gate is a free-electron metal whose band starts 10 eV below the valley edge. The decay constants, from $q=0$ to $q=K$, rise from 6.27 to 9.37 nm$^{-1}$ in SiO$_2$ and from 2.71 to 5.17 nm$^{-1}$ in HfO$_2$.

**Disorder.** Each site has potential 3.0 eV over a depth of 0.20 nm, so $w_0=0.60$ eV nm. With $b=0.08$ nm, $B=0.0241$ eV nm$^3$. Taking $n=6.78$ nm$^{-2}$ and $\sigma=0.07$ nm gives $1-e^{-K^2\sigma^2}=0.378$ and $C(K)=8.0\times10^{-4}$ eV$^2$ nm$^4$.

**Interface response.** Using $\hbar^2/m_e=0.0762$ eV nm$^2$, $Y_0$ corresponds to $0.0762\times6.27/0.5=0.96$ eV nm. The silicon velocity corresponds to $\sqrt{2\times0.10\times0.0762/0.92}=0.13$ eV nm. Their squares add to 0.93 eV$^2$ nm$^2$, so $4C(K)/|Y_0+y_0|^2=3.5\times10^{-3}$ nm$^2$.

**Momentum area.** The spread is $s=0.5(0.8/6.27)+0.2(2.0/2.71)=0.211$ nm$^2$, giving $1/(4\pi s)=0.38$ nm$^{-2}$.

**Penetration.** The exponential factor is $\exp[2(3.10\times0.8+2.46\times2.0)]=2.7\times10^6$. Matching at the layer boundaries reduces $\theta_0/\theta_K$ to $2.2\times10^6$.

Their product is $R\simeq2.9\times10^3$. Disorder, interface response and momentum area together cost a factor of roughly 750, and penetration repays it more than a thousand times over.

Numerical integration of (2), with the wave carried exactly through both flat layers, gives $R=1.7\times10^3$. Equation (3) is thus high by a factor 1.66. One cause is visible at $q=1/\sqrt s=2.2$ nm$^{-1}$: silicon is closed there, $\eta_q$ adds to $Y_q$, and the response $4/|Y_q+y_q|^2$ is about half its central value. With both layers sixteen times thicker, the Gaussian is narrower and the ratio falls to 1.02.

For an electron incident exactly at the centre of an off-centre valley, the transmission is $3.9\times10^{-16}$ without disorder; disorder adds $6.7\times10^{-13}$. A central valley transmits $8.9\times10^{-10}$. The off-centre to central ratio therefore rises from $4\times10^{-7}$ to $8\times10^{-4}$. At equal incident flux per valley, the four off-centre valleys together still carry only about 0.15 percent of the current of the two central ones, although their part has grown greatly.

These values, like the other values of $R$ quoted unless stated otherwise, refer to incidence at the valley centre. At 0.10 eV the states of an off-centre valley spread about $\pm1.55$ nm$^{-1}$ along its axis, and those nearer $q=0$ tunnel more easily without disorder. Averaged over the valley's states at this energy, the clean transmission is $9\times10^{-16}$, disorder adds $4.5\times10^{-13}$, and $R\approx5\times10^2$. The share at equal flux per valley stays near 0.16 percent. Counting the 2.2 times larger number of channels in each off-centre valley raises it to 0.35 percent.

## 7. A second case: SiO$_2$ alone

With the gate placed directly on SiO$_2$ and the interface disorder held fixed, (2) gives $R=0.16$ at 0.8 nm, 8.3 at 1.5 nm and 153 at 2.0 nm. The two contributions are equal at 1.1 nm (11 angstrom) for incidence at the valley centre; averaged over the valley's states at 0.10 eV the three values are 0.14, 4.6 and 58, and the crossover moves to about 1.2 nm. Below this thickness the added path exists but is weaker than the clean one.

Adding 2.0 nm HfO$_2$ to the 0.8 nm oxide raises $R$ from 0.16 to $1.7\times10^3$. The added exponential is $e^{9.84}=1.9\times10^4$, while the larger $s$ costs a factor 0.30. These two factors alone would give $R\simeq9\times10^2$, within a factor of two of the integrated value. In this model the physically thick high-k layer is a strong filter for transverse momentum.

## 8. Why scattering at the entrance gains most

Move the sheet to depth $z$ inside a uniform barrier, away from both faces. The electron reaches it with amplitude proportional to $e^{-\kappa_Kz}$ and, once scattered to $q=0$, continues with $e^{-\kappa_0(d-z)}$. The current scales as

$$e^{-2\kappa_Kz-2\kappa_0(d-z)}=e^{-2\kappa_0d}\,e^{-2(\kappa_K-\kappa_0)z}.$$

Crossing the 0.8 nm SiO$_2$ layer before scattering costs $e^{-4.96}=0.007$. For equal scattering strength and matching factors, disorder at the second oxide interface would contribute about 0.7 percent as much. Since $R$ is $1.7\times10^3$ for the entrance, even this smaller contribution would exceed the clean current of the off-centre valley. With the actual matching factors of this stack, the same sheet at the second interface gives about 0.3 percent of the entrance value, or $R\approx5$.

## 9. Order, central valleys and repeated scattering

Equation (1) can be solved as a matrix equation for explicit sites. A periodic patch of ten by ten lattice constants contains 200 sites, and channels up to 19 nm$^{-1}$ are kept. The uniform part of the site potential is again subtracted. Left in place, this repulsive average would act as an extra thin barrier and lower the transmission substantially. For the off-centre valley, the ordered patch transmits 1.02 times the clean value (1.03 when channels are kept to 30 nm$^{-1}$ or more). Displacing the same sites raises the mean over 14 patches to about $1.7\times10^3$ times the clean value. Averaged over these patches, repeated scattering changes the first-order result by about 1 percent.

For a central valley the mean over eight patches is 1.05 times the clean value, and essentially all of this 5 percent is a change in the unscattered current. There is no exponential gain to collect, because $\kappa_q\ge\kappa_0$. Moreover, its transfer to small $q$ uses $C(q)\simeq nB^2q^2\sigma^2$, which vanishes at $q=0$.

## 10. What carries over to devices

A thin SiO$_2$-like layer beneath HfO$_2$ and a metal gate is a real transistor structure, and the thicknesses, offsets and masses above are rough values for it. The disorder parameters are round choices. Halving $\sigma$ alone would reduce $C(K)$ by a factor 3.4, and correlated atomic displacements would change it again.

The least certain input is the oxide band far from its minimum. The free-electron in-plane mass puts the band 3.7 eV higher at $K$. Using each oxide's normal mass in the plane instead gives $R=2\times10^{13}$, but for HfO$_2$ that means a rise of $3.7/0.2\simeq18$ eV, far beyond the range of an effective-mass expansion. A heavier in-plane mass works the other way: with two electron masses in both oxides $R$ falls to about 5, and with four it is 0.16, so the scattered path is then weaker than the clean one. The size of $R$ is therefore model-dependent by many orders of magnitude, and a large $R$ requires an oxide band that rises steeply enough between $q=0$ and $q=K$.

A field of 5 MV/cm in SiO$_2$, with HfO$_2$ permittivity 20 against 3.9, drops 0.6 V across the stack and raises $R$ to $4.6\times10^3$. The field lowers both decay constants while keeping $\kappa_K^2-\kappa_0^2$ fixed, so their difference

$$\kappa_K-\kappa_0=\frac{\kappa_K^2-\kappa_0^2}{\kappa_K+\kappa_0}$$

increases. Electron energies of 0.05 and 0.20 eV give $R=1.5\times10^3$ and $2.3\times10^3$.

Real amorphous oxides also scatter throughout their volume, which breaks the assumption behind the clean reference $T_K$. That effect, phonons, subband quantization and valley populations are not included, and their effect on $R$ is not estimated here. The value of $R$ is a comparison within the model, not a predicted ratio of measured gate currents.
